# Plasmon of a doped monolayer near a perfect metal gate, part 2

A doped monolayer at $z=0$ lies above a thick metal gate whose surface is at $z=-d$. We ask how the gate changes the frequency $\omega$ of a weak density wave of wavenumber $q>0$ along $x$, varying as $e^{i(qx-\omega t)}$. SI units are used.

The carriers have sheet density $n$, isotropic parabolic mass $m$ and charge $Q=\pm e$. The relative permittivity is $\varepsilon_b$ in the spacer and $\varepsilon_t$ above the sheet; $\varepsilon_0$ is the vacuum permittivity. The wave has density disturbance $n_1$, fluid velocity $v$ and sheet potential $\phi_1$, with $Q\phi_1=V(q)n_1$. Below, $\hbar$ is the reduced Planck constant, $k_B$ Boltzmann's constant, $T$ temperature, and $E$ and $p_x$ a carrier's energy and $x$-momentum.

The ideal model has no collisions, pressure or magnetic forces, instantaneous fields and a perfectly conducting gate. Its continuity and Newton equations, from (a), are

$$-i\omega n_1+iqnv=0,\qquad -i\omega mv=-iqQ\phi_1 ,$$

and they give

$$\boxed{\omega^2=\frac{nq^2}{m}V(q)} .$$

From (c), the full dispersion is

$$\omega^2=\frac{ne^2}{m\varepsilon_0}\,\frac{q}{\varepsilon_t+\varepsilon_b\coth(qd)} .$$

Without the gate, $\coth(qd)\to1$. For long waves with the gate,

$$\boxed{\omega=sq,\qquad s=\sqrt{\frac{ne^2d}{m\varepsilon_0\varepsilon_b}}} ,$$

provided that

$$qd\ll1\qquad\text{and}\qquad\frac{\varepsilon_t}{\varepsilon_b}qd\ll1 .$$

The second is the flux condition: the gate must collect most of the electric flux.

From (d), the capacitance per area is $C=\varepsilon_0\varepsilon_b/d$, the long-wave interaction is $V(0)=e^2/C$, and the kinetic inductance per square is $L_k=m/(ne^2)$, so $s=1/\sqrt{L_kC}$.

From (e), with $a=\varepsilon_t/\varepsilon_b$,

$$\boxed{\omega=sq\left[1-\frac a2qd+\left(\frac{3a^2}8-\frac16\right)(qd)^2+\cdots\right]} .$$

## Second half: a device-sized example and its limits

The symbols are those of the first half. A sheet with carrier density $n$, mass $m$ and charge $\pm e$ lies a distance $d$ above a gate. The relative permittivities are $\varepsilon_b$ in the spacer and $\varepsilon_t$ above the sheet. The interaction energy of a carrier is $V(q)n_1$, where $n_1$ is the density disturbance, and $\omega^2=nq^2V(q)/m$. The results needed below are

$$\omega^2=\frac{ne^2}{m\varepsilon_0}\frac q{\varepsilon_t+\varepsilon_b\coth(qd)},\qquad s^2=\frac{ne^2d}{m\varepsilon_0\varepsilon_b}=\frac{ne^2}{mC},$$

with $C=\varepsilon_0\varepsilon_b/d$. The linear law $\omega=sq$ holds in the ideal model for $qd\ll1$ and $(\varepsilon_t/\varepsilon_b)qd\ll1$.

### (f) Velocity and frequencies

**Question.** A model semiconducting monolayer has $n=10^{13}\ \mathrm{cm^{-2}}$ and $m=0.5\,m_e$, where $m_e$ is the free-electron mass. It lies on $10\ \mathrm{nm}$ of CaF$_2$ above a metal gate, with vacuum on top. Take the rough static value $\varepsilon_b=7$. Find $s$, and compare the gated and ungated frequencies at wavelengths of 10, 3 and 1 µm.

**Solution.** In SI units $n=10^{17}\ \mathrm{m^{-2}}$, $d=10^{-8}\ \mathrm m$ and $m=4.555\times10^{-31}\ \mathrm{kg}$. Thus

$$s^2=\frac{10^{17}(1.602\times10^{-19})^2\,10^{-8}}{(4.555\times10^{-31})(8.854\times10^{-12})(7)}\ \mathrm{m^2/s^2}=9.09\times10^{11}\ \mathrm{m^2/s^2},$$

$$s=9.54\times10^5\ \mathrm{m/s}.$$

The frequencies $f=\omega/(2\pi)$ follow from the full dispersion. In the ungated column the gate is removed and CaF$_2$ fills the lower half-space. Density, mass and static permittivities are held fixed.

| Wavelength (µm) | Gated (THz) | $sq/2\pi$ (THz) | Ungated (THz) |
|---:|---:|---:|---:|
| 10 | 0.095 | 0.095 | 1.13 |
| 3 | 0.317 | 0.318 | 2.05 |
| 1 | 0.949 | 0.954 | 3.56 |

When $q$ rises tenfold, the gated frequency rises by a factor of 9.95 and the ungated one by $\sqrt{10}=3.16$. At 1 µm, $qd=0.063$, and the gated frequency is 0.51 % below the linear law. The first correction in (e) gives $-0.063/(2\times7)=-0.45\ \%$, and the next order supplies the rest.

### (g) The motion of the Fermi sea

**Question.** The fluid in (a) had no random motion. Include it for a degenerate, collisionless sheet at zero temperature in the random-phase approximation (RPA), in which carriers respond independently to the average potential. Find the long-wave velocity.

**Solution.** For $q$ much smaller than the Fermi wavenumber $k_F$, the response follows from the collisionless kinetic equation. Let $f_0$ be the occupation at rest, $f_1$ its disturbance and $v_x$ the velocity of a state. The force is $-iqVn_1$, so

$$-i(\omega-qv_x)f_1-iqVn_1\frac{\partial f_0}{\partial p_x}=0 .$$

At zero temperature $\partial f_0/\partial p_x=-v_x\delta(E-E_F)$, where $E_F$ is the Fermi energy. Therefore

$$f_1=Vn_1\frac{qv_x}{\omega-qv_x}\,\delta(E-E_F).$$

Sum over states. Let $N_0$ be the density of states per area, $v_F$ the Fermi velocity and $y=\omega/(qv_F)$. With $v_x=v_F\cos\theta$ and angle brackets for the average over $\theta$, division by $n_1$ gives

$$1=VN_0\left\langle\frac{\cos\theta}{y-\cos\theta}\right\rangle=VN_0\left[y\left\langle\frac1{y-\cos\theta}\right\rangle-1\right].$$

For $y>1$, the substitution $t=\tan(\theta/2)$ turns the last average into

$$\frac1\pi\int_{-\infty}^{\infty}\frac{dt}{(y-1)+(y+1)t^2}=\frac1{\sqrt{y^2-1}} .$$

In the long-wave limit $V=e^2/C$ is constant. Define $L=VN_0$. The condition becomes $y/\sqrt{y^2-1}=(1+L)/L$. Squaring and solving for $y^2$,

$$y^2=\frac{(1+L)^2}{(1+L)^2-L^2}=\frac{(1+L)^2}{1+2L}.$$

The density of states of a parabolic band in two dimensions is constant, so $n=N_0E_F=N_0mv_F^2/2$. It follows that $L=2nV/(mv_F^2)=2s^2/v_F^2$, and

$$\boxed{s_{\rm RPA}=v_F\frac{1+L}{\sqrt{1+2L}}},\qquad s_{\rm RPA}^2=s^2+\frac34v_F^2+\frac{v_F^2}{4(1+2L)} .$$

The second form follows by multiplying out. Since $(1+L)^2-(1+2L)=L^2>0$, the mode is faster than every carrier and none can ride along with it. For $L\ll1$ the velocity approaches $v_F$, and the classical formula fails.

With total spin and valley degeneracy $g=4$, $k_F=\sqrt{4\pi n/g}$ and $v_F=\hbar k_F/m=1.30\times10^5\ \mathrm{m/s}$. Hence $L=108$ and $s_{\rm RPA}=9.60\times10^5\ \mathrm{m/s}$, an increase of 0.7 % over $s$. The Fermi energy is 24 meV. The ratio $k_BT/E_F$ is 0.04 at 10 K but 1.08 at 300 K, so this zero-temperature correction does not apply at room temperature. With the thermal velocity distribution at 300 K, the same collisionless model gives an increase of about 1.9 %.

### (h) Scattering and the lower end of the linear range

**Question.** Add a friction force $-mv/\tau$ to the fluid of (a). For a wave of real $q$ released at $t=0$, when does it oscillate? Evaluate the condition for mobilities of 5000 and 50 cm²/Vs.

**Solution.** Newton's equation becomes $-i\omega mv=-iqQ\phi_1-mv/\tau$. Moving the friction term to the left replaces $\omega$ by $\omega+i/\tau$ in that equation. Continuity is unchanged, so

$$\omega\left(\omega+\frac i\tau\right)=s^2q^2,\qquad \omega=-\frac i{2\tau}\pm\sqrt{s^2q^2-\frac1{4\tau^2}} .$$

Oscillation requires $sq>1/(2\tau)$. Below this threshold both roots are imaginary and the disturbance relaxes without a wave. The linear mode therefore occupies a window,

$$\boxed{\frac1{2s\tau}<q\ll\frac1d},$$

together with the flux condition of (c). It does not extend to $q=0$ in a sheet with scattering, and near the lower edge friction bends the dispersion away from $sq$.

The mobility $\mu$ gives $\tau=m\mu/e$. For 5000 cm²/Vs, $\tau=1.42\ \mathrm{ps}$. At 1 µm, $sq\tau=8.5$. The amplitude falls as $e^{-t/2\tau}$, so the phase advances by about $2sq\tau=17$ radians, or 2.7 periods, before the amplitude has dropped by a factor $e$. The longest oscillating wavelength is $4\pi s\tau=17$ µm. The frequencies in the table are collisionless values. At 10 µm, where $sq\tau=0.85$, friction lowers the gated frequency by the factor $\sqrt{1-1/(4\times0.85^2)}\approx0.81$.

For 50 cm²/Vs, $sq\tau=0.085$ at 1 µm, and there is no oscillation. With the other parameters fixed, the threshold at this wavelength is about 290 cm²/Vs.

### (i) Field penetration into the gate and a layer of finite thickness

**Question.** Let the field enter the gate over a screening length $\lambda$. Let the carriers lie at the middle of a layer of thickness $t$ and out-of-plane permittivity $\varepsilon_l$, with $d$ now the thickness of the spacer alone. How does the long-wave velocity change?

**Solution.** For long waves almost all the flux goes down, and its displacement has magnitude $D=|Qn_1|$. The voltage drops across the half-layer and the spacer are $Dt/(2\varepsilon_0\varepsilon_l)$ and $Dd/(\varepsilon_0\varepsilon_b)$. In the metal, take a potential that decays as $e^{-\zeta/\lambda}$ with depth $\zeta$, and a background permittivity of one. If its surface value is $\phi_s$, the surface field is $\phi_s/\lambda=D/\varepsilon_0$, so the drop is $\phi_s=D\lambda/\varepsilon_0$. Adding the drops,

$$|\phi_1|=\frac D{\varepsilon_0\varepsilon_b}\left[d+\varepsilon_b\left(\lambda+\frac t{2\varepsilon_l}\right)\right].$$

The bracket replaces $d$ in $s^2$. These are capacitors in series. Take the rough values $\lambda=0.05\ \mathrm{nm}$, $t=0.6\ \mathrm{nm}$ and $\varepsilon_l=6$. Each effect then adds 0.35 nm to the distance, and each alone raises $s$ by $\sqrt{1.035}-1=1.7\ \%$.

The gate term assumes that the metal's charge stays behind a sharp edge. At a real surface the electrons spill out, and the centre of the induced charge can lie outside the edge of the positive background. In a simple jellium model facing vacuum it does so by somewhat less than 0.1 nm. The gate then lowers $s$ instead of raising it, so the value above indicates a size and not a reliable sign.

### (j) Exchange, spacer phonon, retardation and gate field

**Question.** Estimate the remaining corrections at 1 µm. Can the spacer carry the field if the gate induces the whole density?

**Solution.** Exchange lowers the energy of a carrier at the Fermi edge. Let $\bar\varepsilon=(\varepsilon_t+\varepsilon_b)/2=4$, and neglect the gate at the short distances involved, since $k_Fd=5.6$. The shift is

$$\mu_x=-\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\frac{e^2}{2\varepsilon_0\bar\varepsilon|\mathbf k-\mathbf k_F|}=-\frac{e^2k_F}{2\pi^2\varepsilon_0\bar\varepsilon}.$$

In polar coordinates about the edge point, the disc integral is the integral of the chord $2k_F\cos\theta$ from $-\pi/2$ to $\pi/2$, which is $4k_F$. Since $\mu_x\propto\sqrt n$, its density derivative is $\mu_x/(2n)$. Used as a local static addition to $V$, it changes $s^2$ by $\mu_x/(2m)$, and $s$ by the fraction $\mu_x/(4ms^2)=-1.2\ \%$. This gives a size only. The static form assumes that the Fermi sea stays circular, whereas a collisionless wave much faster than $v_F$ compresses it along $x$ alone. For the bare Coulomb interaction the exchange term is then $5/6$ of the static one, about $-1.0\ \%$. An in-plane polarizability of the monolayer with a screening length of a few nanometres would roughly halve either value. It omits correlation and the polarizability of the monolayer, while the ratio of carrier spacing to effective Bohr radius, $r_s=me^2/(4\pi\varepsilon_0\bar\varepsilon\hbar^2\sqrt{\pi n})=4.2$, indicates strong interaction.

For the polar phonon of CaF$_2$, use one oscillator at roughly 8 THz and a high-frequency permittivity of 2:

$$\varepsilon_b(f)=2+\frac{5}{1-(f/8\ \mathrm{THz})^2}.$$

At 0.949 THz this is 7.07, which lowers $s$ by 0.5 %. At the ungated 3.56 THz it is 8.2, so that table entry is several per cent too high.

Retardation adds the magnetic inductance $\mu_0d$ of the gap to $L_k$, where $\mu_0$ is the vacuum permeability. With $c$ the speed of light, $1/s^2$ increases by $\varepsilon_b/c^2$. The relative change of $s$ is about $-\varepsilon_bs^2/(2c^2)=-0.0035\ \%$.

If the gate balances all the carriers, the spacer field is $F=en/(\varepsilon_0\varepsilon_b)=2.6\ \mathrm{MV/cm}$, and the voltage drop is $U=Fd=2.6\ \mathrm V$. The field is below an assumed rough breakdown value of 10 MV/cm. For a barrier $W=3\ \mathrm{eV}$ and the free-electron mass, the semiclassical tunnelling factor is

$$\exp\left[-\frac2\hbar\int_0^d\sqrt{2m_e(W-eFz')}\,dz'\right]\approx10^{-57},$$

with $z'$ measured from the sheet. Direct tunnelling is negligible; leakage through defects is outside this estimate.

Since $U=en/C$, the velocity is also $s=\sqrt{eU/m}$. At fixed density $s\propto\sqrt d$, whereas at fixed $U$ it does not depend on $d$.

The six corrections at 1 µm, from finite $qd$, Fermi motion, exchange, gate, layer and phonon, add to about $+2\ \%$ of the frequency, with partial cancellation. Because the sign of the gate term is uncertain for a real metal, so is the sign of this sum; its size remains at most a few per cent. For these inputs the velocity is thus close to $10^6\ \mathrm{m/s}$. The assumption most at risk in a real device is weak scattering. The mobility of 5000 cm²/Vs stands for a very clean, cold sheet and is far above the rough room-temperature value of 50 cm²/Vs. At the latter value a density disturbance with a wavelength of 1 µm relaxes without oscillating, so the loss of the mode outweighs the corrections to its velocity estimated here. Steady driving at 0.95 THz does not restore a useful wave: its amplitude falls below one per cent within one wavelength.

Numbers in the example were calculated in double precision.
